Nonexponential capacitance transients from a single trap level

**Q:** I have a capacitance transient from a Schottky diode after a filling pulse. One exponential does not fit it, and two fit it very well. A single trap level emits at a single rate, so a curve with two rates must come from two levels. I intend to report both.

**A:** Your argument has a hidden step. A single level gives a single rate for the trapped charge. You measured a capacitance. What is the relation between them?

**Q:** Proportionality, surely. More positive charge in the depletion region, more capacitance.

**A:** More, yes, but let us see whether in proportion. Take an n-type layer with uniform shallow donors N_D and uniform acceptor-like electron traps N_T < N_D, negative when filled and neutral when empty. Define

N = N_D − N_T,  r = N_T/N.

N is the net fixed charge density, in units of q, while the traps are filled. In the neutral bulk they are filled, so N is also the electron density there. A trap captures with coefficient c and emits at rate e:

dn_T/dt = c n (N_T − n_T) − e n_T.

Equilibrium requires e = c n₁, where n₁ = N_C exp(−E/kT) is the electron density at which the level is half full, and E is its depth below the conduction band. Deep in the depletion region n is negligible, so after complete filling

n_T = N_T exp(−et).

The charge density there is q(N_D − n_T) = q(N + N_T g), with g = 1 − exp(−et). So far there is one exponential, as you say.

**Q:** Does the whole depletion region empty?

**A:** No. Let ψ(x) be the band bending at distance x from the metal, falling to zero in the bulk. Electrons in quasi-equilibrium have n = N exp(−ψ/V_t), with V_t = kT/q. The level crosses the Fermi level where n = n₁, that is, where ψ = ΔE/q, with ΔE = E_F − E_T in the bulk. Call that position x₁. Beyond it the traps stay filled, and the charge density is q(N − n). Poisson's equation there is

ψ″ = (qN/ε)[1 − exp(−ψ/V_t)].

Multiply by 2ψ′ and integrate from the bulk, where ψ and ψ′ vanish. With the field magnitude F = −ψ′,

F² = (2qN/ε)[ψ − V_t + V_t exp(−ψ/V_t)].

A few V_t up the barrier the last term is negligible. Define the depletion edge w by F = qN(w − x)/ε, as if the charge stopped abruptly at w. Then

ψ(x) = V_t + qN(w − x)²/(2ε).

Setting ψ = ΔE/q at x₁ = w − λ gives

λ² = 2ε(ΔE/q − V_t)/(qN).

Nothing in λ depends on time: the charge in this outer strip is the same before and after emission.

**Q:** And the inner part?

**A:** For now treat x₁ as a sharp boundary. From x₁ to the surface the charge density is constant in space, so

ψ(0) = ψ(x₁) + F(x₁)x₁ + q(N + N_T g)x₁²/(2ε).

Insert ψ(x₁) = V_t + qNλ²/(2ε) and F(x₁) = qNλ/ε. The terms in N combine as λ² + 2λx₁ + x₁² = w², which leaves

ψ(0) − V_t = (q/2ε)[N w² + N_T g (w − λ)²].  (1)

For the capacitance, the probe voltage changes so fast that the traps cannot follow: x₁ and g are frozen while w moves. The surface charge per area is q(N w + N_T g x₁), so dQ = qN dw, while (1) gives dψ = qN w dw/ε. Hence, for area A,

C = A dQ/dψ = εA/w.

**Q:** Then the capacitance follows w, and at constant bias w must satisfy (1) with a fixed left side.

**A:** Write W₀ for the width at g = 0 and divide (1) by qN/(2ε):

w² + r g (w − λ)² = W₀².  (2)

Expanded, this is (1 + rg)w² − 2rgλw + rgλ² − W₀² = 0. A quarter of its discriminant is

r²g²λ² − (1 + rg)(rgλ² − W₀²) = (1 + rg)W₀² − rgλ²,

because the terms in r²g² cancel. The root with the minus sign lies below λ, which is impossible, so

w = [rgλ + √((1 + rg)W₀² − rgλ²)]/(1 + rg).  (3)

Is 1/w linear in g?

**Q:** Clearly not. But how does that produce extra exponentials?

**A:** Take λ = 0 first. This is a good approximation only when λ is much smaller than W₀. Since λ/W₀ is roughly the square root of the ratio of ΔE/q to the band bending, for a level far below the Fermi level that needs a very large bias, but it shows the mechanism simply. Then C is proportional to √(1 + rg). With y = exp(−et) we have 1 + rg = (1 + r)(1 − sy), where s = r/(1 + r) = N_T/N_D, so

C = C∞ √(1 − sy),

C∞ − C = C∞ [(s/2) e^(−et) + (s²/8) e^(−2et) + (s³/16) e^(−3et) + …].

One level has produced rates e, 2e, 3e and so on, with positive weights like those of real additional traps. The weight of 2e relative to that of e is s/4, so it disappears for dilute traps and matters when N_T is comparable to N_D.

**Q:** How much would the slope on a logarithmic plot change?

**A:** Let R = C/C∞ = √(1 − sy). The signal is 1 − R, and since dy/dt = −ey, it falls at the rate e s y/(2R). Because sy = 1 − R² = (1 − R)(1 + R), the apparent rate is

k = e s y/[2R(1 − R)] = e(1 + R)/(2R) = (e/2)(1 + C∞/C).

It starts above e and settles to e. For small s the initial value is e(1 + s/4). As s approaches 1 it grows without limit, since C at t = 0 becomes small compared with C∞.

The physical reason is that emission adds positive charge, the depletion region shrinks at fixed bias, and the trapped charge still to be emitted then acts on a differently sized capacitor. The measuring scale changes during the measurement.

**Q:** Fine in principle. Would it be visible in a real diode?

**A:** Take a lightly doped Ga₂O₃ diode at 350 K with N_D = 5×10¹⁵ cm⁻³, N_T = 3×10¹⁵ cm⁻³, E = 0.80 eV and relative permittivity 10. Then N = 2×10¹⁵ cm⁻³, r = 1.5 and s = 0.6. A cross section of 5×10⁻¹⁵ cm² and a thermal velocity of 2.38×10⁷ cm/s give c = 1.19×10⁻⁷ cm³/s. With N_C = 4.69×10¹⁸ cm⁻³ and kT = 30.16 meV,

e = c N_C exp(−E/kT) = 1.69 s⁻¹.

The bulk Fermi level lies 0.234 eV below the conduction band, so ΔE = 0.566 eV. At 5 V reverse bias the band bending is 5.866 V. With V_t = 0.030 V the widths are

W₀ = √[2ε(5.866 − 0.030 V)/(qN)] = 1796 nm,

λ = √[2ε(0.566 − 0.030 V)/(qN)] = 544 nm.

After emission g = 1, and (3) gives

w = [1.5·544 + √(2.5·1796² − 1.5·544²)]/2.5 ≈ 1431 nm.

For an area of 0.01 cm² the capacitance rises from 49.3 to 61.9 pF.

**Q:** Here λ is not small. Does it rescue the exponential?

**A:** It makes matters worse here. Differentiate (2) at g = 0: 2W₀ dw/dg = −r(W₀ − λ)². The initial slope of the capacitance is therefore

dC/dg = C₀ r(W₀ − λ)²/(2W₀²) = 49.3·1.5·(1252/1796)²/2 ≈ 18.0 pF.

Since dg/dt = e at t = 0, the apparent rate starts at e·18.0/12.6 ≈ 1.43e. With λ = 0 and the same s it would start at (e/2)(1 + 1/√0.4) ≈ 1.29e. Expanding (3) in powers of y gives 73.4 % of the transient at rate e, 17.3 % at 2e and 5.6 % at 3e.

**Q:** You assumed a sharp boundary at x₁. Perhaps the real boundary smooths this out.

**A:** That can be examined by solving Poisson's equation with Boltzmann electrons and the capture and emission law at every point, with no sharp boundary. For the same diode the capacitance stays within 0.8 % of the sharp-edge value throughout. The apparent rate is more sensitive:

at et = 0.2: 1.30e from (3), 1.41e in the full calculation;
at et = 2: 1.03e from (3), 1.15e in the full calculation.

So the finite edge adds to the deviation at these times. There is a reason to expect an effect. At constant bias x₁ moves inward by about 365 nm, and traps that have emptied are swept back below the Fermi level. Formula (3) refills them at once, whereas capture takes time. The calculation does not separate this delay from the smooth shape of the edge.

**Q:** What would my two-exponential fit make of it?

**A:** Fit the full transient from et = 0.1 to 4, with its final value known. One exponential leaves an rms error of 0.55 % of the total change. Two reduce it to 0.02 %, with rates 1.14e and 2.92e, or 1.9 and 4.9 s⁻¹. These values, and the apparent rates above, are converged in the time step; the explicit step of 0.01/e behind the numerical output gives 0.56 %, 2.94e and, at et = 0.2, 1.42e. You would call that an excellent fit, yet the calculation contains one level.

**Q:** Then I measure activation energies. A fictitious level could hardly have a sensible one.

**A:** It has a very sensible one. In (3) time enters through et alone, and W₀ and λ vary weakly with temperature. A rate extracted by a fixed procedure in et is thus nearly a fixed number times e. Since thermal velocity varies as T^(1/2) and N_C as T^(3/2), plot ln(rate/T²) against 1/kT. From 330 and 370 K at the same reverse bias, the full calculation gives 0.801 eV for the slow component and 0.797 eV for the fast one. You would report two levels of nearly equal depth and different cross section. That pattern is a warning sign, although it does not by itself exclude two real levels.

**Q:** So how do I tell the two cases apart?

**A:** What would you have to hold fixed for the scale to stop changing?

**Q:** The width. And since C = εA/w, that means holding the capacitance. But then what do I record?

**A:** The bias that a feedback loop must apply. As electrons leave, the depletion region tends to shrink, and the loop raises the reverse bias to keep w = W₀. Now x₁ = W₀ − λ is fixed too. In (1) the one changing quantity on the right is g, so

ψ(∞) − ψ(t) = [qN_T x₁²/(2ε)] e^(−et).  (4)

The bias is linear in the trapped charge. No expansion in N_T/N_D was made, so within the sharp-edge model this holds for any N_T below N_D. For the diode, x₁ = 1252 nm and

qN_T x₁²/(2ε) = 4.25 V.

The full calculation gives a swing of 4.27 V, with the reverse bias rising from 5.00 to 9.27 V. That rise must be within the range of the loop and the diode.

**Q:** Does the blurred edge spoil this exponential as well?

**A:** Slightly, and the size can be derived. With w held, the potential near x₁ is static to leading order. Let u = n/n₁. The field at x₁ is qNλ/ε, so near that point

u = exp[(x − x₁)/ℓ],  ℓ = εV_t/(qNλ) = 15.3 nm.

With τ = et and f = n_T/N_T, the kinetics are df/dτ = u(1 − f) − f. Starting from f = 1, the part still to be emitted is

f − f(∞) = e^(−(1+u)τ)/(1 + u).

A charge at x changes the surface bending in proportion to x, so the remaining signal is proportional to

M = ∫ x e^(−(1+u)τ)/(1 + u) dx.

Differentiation cancels the denominator: −dM/dτ = ∫ x e^(−(1+u)τ) dx. Subtract M, using 1 − 1/(1 + u) = u/(1 + u):

−dM/dτ − M = ∫ x e^(−(1+u)τ) u/(1 + u) dx.

The factor u/(1 + u) removes the deep interior, and the exponential removes the far side, so the integrand is concentrated near x₁. Put x ≈ x₁ and dx = ℓ du/u:

−dM/dτ − M ≈ x₁ℓ e^(−τ) ∫₀^∞ e^(−uτ)/(1 + u) du = x₁ℓ E₁(τ),

where the substitution v = 1 + u turns the integral into e^τ E₁(τ), with E₁(τ) = ∫₁^∞ e^(−vτ)/v dv. Dividing by the leading value M ≈ x₁² e^(−τ)/2 gives

k ≈ e[1 + (2ℓ/x₁) e^τ E₁(τ)].  (5)

Here 2ℓ/x₁ = 0.024. Formula (5) gives 1.037e at et = 0.2 and 1.009e at et = 2. The full calculation gives 1.036e and 1.008e. One exponential fits the voltage transient with an rms error of 0.07 % of the swing, against 0.55 % for the capacitance transient.

**Q:** Could constant capacitance simply be making everything look exponential, including two real levels?

**A:** A fair worry. The bias is a sum over levels, each contributing its own term like (4), so real levels should survive. Divide the same N_T equally between two levels with rates e and 4e. In the full calculation at constant capacitance, one exponential now fails with an rms error of 1.8 %, and two return rates 1.01e and 4.06e.

The opposite control is one level with N_T = 0.01N at constant bias. Its apparent rates are 1.04e and 1.01e at et = 0.2 and 2, close to the edge correction alone. Your proportionality was a good approximation in that regime.

**Q:** I also used the capacitance step to find the trap density, with N_T = 2NΔC/C.

**A:** That formula comes from C ≈ C₀(1 + rg/2), which needs small r and λ = 0. In this diode it gives 1.02×10¹⁵ cm⁻³, about a third of the true value. Restoring the factor (W₀/x₁)² = 2.06 from the initial slope raises it to 2.1×10¹⁵ cm⁻³, and the rest is the nonlinearity. The voltage swing, used in (4), gives 3.01×10¹⁵ cm⁻³.

**Q:** And if I have no feedback loop?

**A:** With sharp edges, (2) can be rearranged:

(W₀² − w²)/(w − λ)² = r(1 − e^(−et)).

Convert each capacitance to w = εA/C, compute λ, and test the left side for a single exponential. This needs N and ΔE, and it retains the finite-edge error, which was larger at constant bias. In the example diode the result is still close to a single exponential, but its rate is about a tenth above e.

**Q:** My traps may be donor-like. Does that change the conclusion?

**A:** The bookkeeping changes. A filled donor-like trap is neutral, so N = N_D, and emission raises the density to N_D + N_T. With this N, equations (1) to (5) stand, but s becomes N_T/(N_D + N_T), and N_T may exceed N_D. A field-independent rate is then harder to justify, because the emitted electron leaves a positive centre that attracts it.

**Q:** How close is your example to an actual Ga₂O₃ device?

**A:** The doping, permittivity, effective mass of 0.28 and depth are rough typical values. A level near 0.8 eV is known in this material and has been attributed to iron. Traps at 60 % of the donor density describe a strongly compensated layer; a layer with far fewer would behave more like the dilute control. The assumption most likely to matter is a field-independent rate. Suppose phonon-assisted tunnelling multiplies it by exp[(F/F_c)²], with a rough F_c of 0.49 MV/cm. The peak field at constant capacitance reaches 0.13 MV/cm, and the apparent rates become 1.043e and 1.023e at et = 0.2 and 2, instead of 1.036e and 1.008e. That is small here, but the field, and with it this effect, increases with doping and bias. Capture from the estimated thermionic leakage current is about 5×10⁻⁵ of e if the electrons cross at thermal velocity. Slower drift raises it near x₁ to a few times 10⁻⁴ for mobilities of 50 to 150 cm²/Vs, and to about 10⁻³ at 10 cm²/Vs, which is still negligible. If the electron quasi-Fermi level is flat up to the metal, a 20 ms pulse to +0.5 V fills the traps at the surface to 99.9 %, with a filling time of 0.8 ms. A finite mobility lowers the electron density there. It makes the filling several times slower, and a thermionic-diffusion estimate leaves 0.5 to 1 % of the traps at the surface empty for 100 cm²/Vs and a few per cent for 50 cm²/Vs. The remaining estimates are in the numerical output.

**Q:** Then a nonexponential voltage transient at constant capacitance would prove two levels?

**A:** Not by itself. A field-dependent rate, a level broadened in energy, or a loop that is slow compared with 1/e can also bend it. What you can say is narrower. If the capacitance transient bends and the voltage transient from the same diode is a single exponential within the edge correction, the bend is no evidence for a second level. If the voltage transient also needs two rates, and they persist when you change the bias, a second level becomes a serious candidate, but a single level broadened in energy would pass the same test.

**Q:** So my two fitted rates do not yet count as two traps. I shall repeat the measurement with the capacitance held, and compare N_T with N_D before I name any levels.

Values computed for the example and the checks

```
Temperature: 350 K; kT: 30.16 meV
Relative permittivity: 10; mass: 0.28 m0
Barrier: 1.10 eV; area: 0.01 cm2
Shallow donors N_D: 5.00e+15 cm-3
Traps N_T: 3.00e+15 cm-3; depth: 0.80 eV
Net density N, traps filled: 2.00e+15 cm-3
Capture cross section: 5.0e-15 cm2
Thermal velocity: 2.38e+07 cm/s; N_C: 4.69e+18 cm-3
Emission rate e: 1.689 s-1; 1/e: 0.592 s
E_C - E_F in bulk: 0.234 eV; built-in: 0.866 V
Reverse bias: 5.0 V; band bending: 5.866 V
Initial width W0: 1796 nm; lambda: 544 nm
x1 = W0 - lambda: 1252 nm; edge length l: 15.3 nm
-- constant bias, capacitance transient --
Final width, simulated: 1430 nm
C initial, final, simulated: 49.30, 61.94 pF
C initial, final, formula: 49.30, 61.89 pF
Largest C difference, formula-simulation: 0.78 %
Weights of rates e, 2e, 3e: 73.4, 17.3, 5.6 %
Apparent rate/e at et=0.2, 2, formula: 1.301, 1.034
Apparent rate/e at et=0.2, 2, simulated: 1.419, 1.152
One-exponential fit: rate/e 1.258, rms error 0.558 %
Two-exponential fit, simulated: rates/e 1.140, 2.938, rms error 0.0205 %
Two-exponential fit, sharp-edge formula: rates/e 1.017, 2.675
Activation energies, 330-370 K: slow 0.801, fast 0.797 eV
N_T from dilute formula 2N dC/C: 1.02e+15 cm-3
-- constant capacitance, voltage transient --
Reverse bias initial, final: 5.00, 9.27 V
Voltage swing, simulated, formula: 4.266, 4.253 V
Apparent rate/e at et=0.2, 2, simulated: 1.0358, 1.0080
Apparent rate/e at et=0.2, 2, edge formula: 1.0365, 1.0088
One-exponential fit: rate/e 1.016, rms error 0.074 %
N_T from voltage swing: 3.009e+15 cm-3
-- controls --
Dilute traps (N_T = 0.01 N), constant bias, rate/e at et=0.2, 2: 1.041, 1.011
Two real levels (rates e, 4e), constant C, fitted rates/e: 1.010, 4.056
Two real levels, one-exponential rms error: 1.79 %
-- neglected effects --
Peak field at end, constant C: 0.133 MV/cm
Phonon-assisted tunnelling field scale: 0.492 MV/cm
Constant-C rate/e with that tunnelling, et=0.2, 2: 1.0431, 1.0234
Barrier tunnelling energy E00: 0.78 meV
Degeneracy, N/N_C: 4.3e-04
Leakage capture rate / e: 4.7e-05
Pulse: +0.5 V, 20 ms; surface filling time: 0.78 ms
Trap occupancy at surface after pulse: 0.9987
Emission rate / probe angular frequency: 2.7e-07
Hole emission rate, attempt rate 1e13 s-1: 3e-45 s-1
```
